Working notes: the sign of U from two Fermi-level readings in irradiated 4H-SiC

The question

Electron-irradiated 4H-SiC contains carbon vacancies at density N. I treat the vacancy as a model amphoteric centre with three charge states, +, 0 and −. I want its mid-transition level ε(+/−) and its correlation energy U.

I have two alternative data sets, made for this exercise and rounded as data are. Each has a donor-rich sample, with ND − NA = +D, and an acceptor-rich one, with ND − NA = −D. EF is counted from the valence-band edge.

Set A: EF = 1.736 eV (donor-rich), 1.664 eV (acceptor-rich)
Set B: EF = 1.836 eV (donor-rich), 1.564 eV (acceptor-rich)

Common to both: T = 600 K, N = 10¹⁶ cm⁻³, D = 6.0 × 10¹⁵ cm⁻³. Each EF has an independent standard error σ = 2 meV, rounding included. N has a relative standard error ν = 0.03 and is the same in all samples. I take T and D as free of error, the dopants as fully ionised and the charge states as equilibrated.

The model

ε(+/0) and ε(0/−) are the Fermi levels at which neighbouring charge states have equal formation energy, degeneracy left out. Then

U = ε(0/−) − ε(+/0),  ε(+/−) = [ε(+/0) + ε(0/−)]/2.

The charged states share a degeneracy g, and the neutral state has g₀. I assume g = 2 and g₀ = 1: one unpaired spin in + and −, none in 0. With x = [EF − ε(+/−)]/kT, the statistical weights of +, 0 and − are, up to a common factor,

g e⁻ˣ,  g₀ exp(U/2kT),  g eˣ.

Let m = −1, 0, +1 count the electrons relative to the neutral state. Its mean is

⟨m⟩ = sinh x/(cosh x + a),  a = (g₀/2g) exp(U/2kT).

The mean charge is −e⟨m⟩. Without free carriers, neutrality reads ⟨m⟩ = d, where d = (ND − NA)/N.

Is there one root? Differentiating gives

d⟨m⟩/dx = (1 + a cosh x)/(cosh x + a)² = ⟨m²⟩ − ⟨m⟩².

This is the variance of m, and it is positive. Since ⟨m⟩ runs from −1 to +1, each d with |d| < 1 has one EF, for either sign of U.

Solving for EF

I write d = tanh θ and multiply sinh x = d(cosh x + a) by cosh θ. The result is sinh(x − θ) = a sinh θ, so

EF = ε(+/−) + kT [θ + arsinh(a sinh θ)],  θ = artanh d.

Two limits tell me what to look for.

Strongly negative U: a → 0 and EF = ε(+/−) + kT artanh d. At d = 0 the centres' charge density, in units of e, changes with EF at the rate −N/kT. That is the pinning.

Strongly positive U: a ≫ 1. For fixed d between 0 and 1, arsinh becomes a logarithm, and the step between −d and +d is

ΔEF = U + 2kT ln[(g₀/g) d/(1 − d)].

As kT → 0 this step tends to U, whereas for negative U it tends to zero.

Inverting the data

The bracket is odd in d. Half the sum of the two readings is therefore ε(+/−), whatever U and N are. With ΔEF now the measured difference, and θ taken for the donor-rich sample,

X = ΔEF/2kT,  a = sinh(X − θ)/sinh θ,  U = 2kT ln(2ag/g₀).

Here d = 0.60 and θ = 0.693.

Set A: ε(+/−) = 1.700 eV, X = 0.696, a = 0.00417.
Set B: ε(+/−) = 1.700 eV, X = 2.63, a = 4.53.

The midpoints agree, so the information on U sits in the spread. With my degeneracies U = 0 corresponds to a = 1/4. Set A lies below that value and set B above it. Before I trust the signs I need the errors.

How the errors carry through

The midpoint has standard error σ/√2 = 1.41 meV. The error in N does not enter it, because N changes both shifts by equal and opposite amounts.

For a I need two derivatives:

∂a/∂X = cosh(X − θ)/sinh θ,  ∂a/∂θ = −sinh X/sinh² θ.

The input errors are

σ_X = σ/(√2 kT) = 0.0274,  σ_θ = ν d/(1 − d²) = 0.0281.

They are independent, so to first order

σ_a² = (∂a/∂X)² σ_X² + (∂a/∂θ)² σ_θ²,  σ_U = 2kT σ_a/a.

Set B gives σ_a = 0.369 and

U = 0.300 ± 0.00841 eV.

The readings contribute 2.95 meV to this error and N contributes 7.88 meV, so a better value of N would help more than better readings. The levels are ε(+/0) = 1.550 eV and ε(0/−) = 1.850 eV. As a cross-check, the large-a formula returns a step of 270 meV, against the measured 272 meV.

Set A needs more care. Putting the central a into the logarithm would give U = −0.423 eV, but σ_a = 0.0524 exceeds a itself. One standard error downwards takes a through zero, where the logarithm diverges, so I cannot quote a symmetric error or a lower bound on U. I quote an upper bound instead, with a + 2σ_a as my convention:

a < 0.109,  U < −0.0858 eV.

The sign is negative at this level, while the magnitude stays open. The reason is in the formula: once a is small, EF has lost its dependence on U.

Could I have chosen the doping better? For a → 0 the error becomes

σ_a² = σ_X² (1 − d²)/d² + ν²/(1 − d²).

Small d amplifies the reading error and d near 1 amplifies the error in N. Setting the derivative with respect to d² to zero gives

d² = σ_X/(σ_X + ν),  smallest σ_a = √(ν² + 2νσ_X).

That means d = 0.691 and σ_a = 0.0504. My samples were close to the best choice.

Two premises to check

Degeneracy. The data fix a, and U follows after g₀/g is chosen. If I replace g₀/g = 1/2 by 2, U shifts by −2kT ln 4 = −0.143 eV. Set B would then give 0.156 eV, still positive, and the bound from set A would move further down. Both signs survive this change.

Free carriers. I take the gap as 3.26 eV (compiled value, Deguchi 2016; temperature not stated) and assume that it holds at T. I also assume an effective density of states of 5 × 10¹⁹ cm⁻³ for each band. The largest carrier density in the four samples is then the electron density of donor-rich set B, 5.5 × 10⁷ cm⁻³. This is less than a millionth of N, so dropping free carriers from the neutrality condition was consistent.

What the two answers mean

At d = 0 the neutral fraction is a/(1 + a), and EF moves by kT(1 + a) per unit change of d.

Set A: the neutral fraction is below 0.098, and the remaining centres are half + and half −. Adding net donors equal to N/100 raises EF by at most 0.57 meV, with a at its bound.

Set B: the neutral fraction is 0.82, and the same addition raises EF by 2.9 meV.

So set A describes a negative-U centre that pins EF near ε(+/−). Set B describes a positive-U centre that lets EF cross from one level towards the other as the net doping changes sign.